# Field singularity at a metal gate corner on a high-k dielectric

## A field that rises too fast

A metal gate with a square lower corner rests on a 10 nm film of relative permittivity 20. A spacer of permittivity 4 stands against its side, and 2 V lie between the gate and a conducting plane under the film. Far under the gate the field is 2.00 MV/cm. Under the gate, but 0.1 nm from its edge, a numerical solution of the whole structure gives 9.2 MV/cm.

Some crowding is expected at a protruding metal corner. What asks for an explanation is its rate. In the limit of small distance, each tenfold reduction in distance multiplies the field by 2.80; the full solution gives 2.6 between 1 and 0.1 nm and 2.3 between 3 and 0.3 nm. If film and spacer had equal permittivities, the factor would be 2.15. Permittivity contrast therefore changes the power of the distance, as well as the size of the field.

## Setting up the corner

The structure is uniform along the gate edge, so the problem is two-dimensional. Put the corner at the origin, with the gate in \(x<0,\ y>0\). The spacer, permittivity \(\kappa_s\), fills \(x>0,\ y>0\). The high-k dielectric, permittivity \(\kappa_h\), fills \(y<0\); the finite film returns later. The angle \(\theta\) is measured from the bare spacer/high-k interface, so the spacer occupies \(0<\theta<\pi/2\) and the high-k \(-\pi<\theta<0\).

Let \(\psi\) be the gate potential minus the local potential. The gate is a perfect conductor, the dielectrics are linear and isotropic, and there is no free or interface charge. Then

\[
\nabla\cdot(\kappa\nabla\psi)=0,\qquad \psi(\theta=\tfrac{\pi}{2})=\psi(\theta=-\pi)=0 .
\]

At \(\theta=0\), both \(\psi\) and \(\kappa\,\partial_\theta\psi\) are continuous. The second condition is continuity of the normal displacement. The field has magnitude \(|\nabla\psi|\).

## Stage 1: no contrast

Take \(\kappa_s=\kappa_h\) and try \(\psi=r^\lambda f(\theta)\). In polar coordinates

\[
\nabla^2\psi=r^{\lambda-2}\,(f''+\lambda^2 f)=0 .
\]

The solution that vanishes on the gate underside is \(f=\sin[\lambda(\theta+\pi)]\). It must also vanish at \(\theta=\pi/2\), so

\[
\sin\frac{3\pi\lambda}{2}=0,\qquad \lambda=\frac23,\ \frac43,\ 2,\dots
\]

Negative powers are excluded because the potential stays finite. The smallest positive power dominates as \(r\to0\), and differentiation lowers it by one: \(|E|\propto r^{-1/3}\).

A limit tests the reasoning. If the dielectric opening were \(\pi\) instead of \(3\pi/2\), the metal would be flat, the condition would be \(\sin\pi\lambda=0\), and \(\lambda=1\) would give a uniform field, as it should.

## Stage 2: infinite contrast

Now let \(\kappa_h/\kappa_s\to\infty\). Displacement continuity reads

\[
\left.\partial_\theta\psi\right|_{0^-}=\frac{\kappa_s}{\kappa_h}\left.\partial_\theta\psi\right|_{0^+}\to 0 .
\]

Seen from inside the high-k, the bare surface passes no flux. The high-k is then a half-plane whose boundary is at fixed potential under the gate and insulating beside it. With \(f=\sin[\lambda(\theta+\pi)]\) the no-flux condition is

\[
f'(0)=\lambda\cos\lambda\pi=0,\qquad \lambda=\frac12,
\]

and \(|E|\propto r^{-1/2}\). Flux that could have left through the spacer must now enter the metal underside, and it crowds toward the edge. The spacer follows the potential imposed at its floor, so its field has the same power.

## Stage 3: any contrast

In each sector \(f''+\lambda^2f=0\). The solutions that vanish on the metal are

\[
f_s=A\sin\!\left[\lambda\left(\tfrac{\pi}{2}-\theta\right)\right],\qquad f_h=B\sin[\lambda(\theta+\pi)] .
\]

Their derivatives have opposite signs in front, because \(\theta\) enters with opposite signs. The two conditions at \(\theta=0\) become

\[
A\sin\frac{\lambda\pi}{2}=B\sin\lambda\pi,\qquad
-\kappa_sA\cos\frac{\lambda\pi}{2}=\kappa_hB\cos\lambda\pi .
\]

Suppose first that neither sine vanishes. Dividing the second equation by the first gives

\[
-\kappa_s\cot\frac{\lambda\pi}{2}=\kappa_h\cot\lambda\pi .
\]

The half-angle identity

\[
\cot\frac{\lambda\pi}{2}=\frac{2\cos^2(\lambda\pi/2)}{2\sin(\lambda\pi/2)\cos(\lambda\pi/2)}=\frac{1+\cos\lambda\pi}{\sin\lambda\pi}
\]

puts both sides over the same denominator. Cancelling it leaves \(-\kappa_s(1+\cos\lambda\pi)=\kappa_h\cos\lambda\pi\), or

\[
\cos\lambda\pi=-s,\qquad s=\frac{\kappa_s}{\kappa_s+\kappa_h}.
\]

Since \(\arccos(-s)=\pi/2+\arcsin s\), the smallest positive root is

\[
\boxed{\lambda=\frac12+\frac1\pi\arcsin\frac{\kappa_s}{\kappa_s+\kappa_h},\qquad |E|\propto r^{\lambda-1}}
\]

The other roots of the cosine equation are \(2-\lambda,\ 2+\lambda,\ 4-\lambda,\dots\)

The vanishing sines need separate treatment. They require integer \(\lambda\). For odd integers the first condition gives \(A=0\), and the second then gives \(B=0\), so there is no solution. For even integers the first condition is empty and the second fixes \(A/B\), so 2, 4, … are also allowed. All of these exceed the boxed root, which lies between 1/2 and 1.

Complex powers cannot occur. Multiplying \(-(\kappa f')'=\lambda^2\kappa f\) by \(f^*\) and integrating by parts gives \(\int\kappa|f'|^2d\theta=\lambda^2\int\kappa|f|^2d\theta\), so \(\lambda^2\) is real and positive.

### Limits of the general result

For equal permittivities \(s=1/2\), \(\arcsin s=\pi/6\), and \(\lambda=2/3\), as in stage 1. For small \(q=\kappa_s/\kappa_h\), \(s=q/(1+q)\approx q\) and

\[
\lambda-1=-\frac12+\frac{q}{\pi}+O(q^2).
\]

This approaches stage 2 but does not reach it at finite contrast. Between these cases the movement is monotonic: \(d\lambda/ds=1/(\pi\sqrt{1-s^2})>0\), while \(s\) falls as \(\kappa_h/\kappa_s\) rises.

The opposite limit, \(\kappa_h/\kappa_s\to0\), gives \(s\to1\) and \(\lambda\to1\). The spacer then acts almost as part of the gate, and the film holds a nearly uniform field. The powers \(\lambda\) and \(2-\lambda\) merge in this limit, so the weak field left in the spacer, of order \(\kappa_h/\kappa_s\) times the film field, is not uniform but grows logarithmically toward the corner. This growth holds over a finite range of distances. As \(r\to0\) at fixed small \(\kappa_h/\kappa_s\), the ratio of spacer to film field levels off at the stage 5 value, about \(\sqrt{2\kappa_h/\kappa_s}\). A film of lower permittivity than the spacer thus weakens the singularity below the \(-1/3\) law.

| \(\kappa_h/\kappa_s\) | Field exponent |
|---:|---:|
| 0.2 | −0.186 |
| 1 | −0.333 |
| 2 | −0.392 |
| 5 | −0.447 |
| 10 | −0.471 |
| 100 | −0.497 |

Diagonalizing the angular problem with finite elements, without using the matching equation, reproduces these values to the digits shown. A second test solves the complete gate, film and spacer on a grid and reads the slope of the potential near the corner. For contrasts 1, 5 and 100 it gives −0.3337, −0.4467 and −0.4967.

## Stage 4: is the leading term present?

An allowed power could have zero amplitude. To exclude this, let \(f_1\) be the angular function of the boxed root, scaled to 1 on the interface:

\[
f_1=\frac{\sin[\lambda(\pi/2-\theta)]}{\sin(\lambda\pi/2)}\ \text{(spacer)},\qquad
f_1=\frac{\sin[\lambda(\theta+\pi)]}{\sin\lambda\pi}\ \text{(high-k)} .
\]

Because \(\lambda<1\), every sine here has an argument between 0 and \(\pi\), so \(f_1>0\) inside the dielectrics. Define

\[
c(r)=\int_{-\pi}^{\pi/2}\kappa f_1\psi\,d\theta .
\]

Multiply the potential equation by \(r^2f_1\) and integrate over angle. Two integrations by parts move the angular derivatives onto \(f_1\). The boundary terms vanish on the metal and cancel at the interface, leaving

\[
r\frac{d}{dr}\left(r\frac{dc}{dr}\right)=\lambda^2c,\qquad c=ar^\lambda+br^{-\lambda}.
\]

A finite potential requires \(b=0\). With the gate at \(\psi=0\) and the lower plane at \(\psi=V>0\), the maximum principle gives \(\psi>0\) in the dielectrics. Hence \(c>0\) and \(a>0\): the singular term is present. This holds on any arc that stays inside the two dielectrics, so a film of finite thickness \(t\) alters the amplitude but not the power.

## Stage 5: fields in the two materials

Write the leading term as \(\psi=Kr^\lambda f_1\), so that \(Kr^\lambda\) is the potential drop along the bare interface. The radial and angular field components contain the sine and cosine of the same argument. Their squares add to one, and each magnitude is independent of angle:

\[
E_h=\frac{\lambda Kr^{\lambda-1}}{\sin\lambda\pi},\qquad
E_s=\frac{\lambda Kr^{\lambda-1}}{\sin(\lambda\pi/2)} .
\]

Their ratio is \(E_s/E_h=2\cos(\lambda\pi/2)\). Squaring and using \(4\cos^2(\lambda\pi/2)=2(1+\cos\lambda\pi)=2(1-s)\),

\[
\frac{E_s}{E_h}=\sqrt{\frac{2\kappa_h}{\kappa_s+\kappa_h}}<\sqrt2 .
\]

Equal permittivities give 1, as they must. For the leading term, that is as \(r\to0\), even extreme contrast leaves the spacer field less than 42% above the high-k field at the same distance. Farther out the bound fails: across the bare interface of the 10 nm film the ratio is 1.54 at 3 nm for contrast 5 and 1.51 at 1 nm for contrast 100.

### The 10 nm film

For \(\kappa_s=4\), \(\kappa_h=20\), \(s=1/6\), so \(\lambda=0.553\) and the field exponent is −0.447. The full solution gives \(K=0.572\ \mathrm{V/nm^{0.553}}\) at 2 V. With \(\sin\lambda\pi=\sqrt{1-1/36}=0.986\), the law at 1 nm is

\[
E_h=\frac{0.553\times0.572}{0.986}\ \mathrm{V/nm}=0.321\ \mathrm{V/nm}=3.21\ \mathrm{MV/cm}.
\]

The predicted field ratio is \(\sqrt{40/24}=1.291\); the grid gives 1.287.

The opening factor is now explained: \(10^{0.447}=2.80\), against \(10^{1/3}=2.15\) without contrast.

### Where the film thickness enters

The next term on the interface has power \(\lambda_2=2-\lambda\) and amplitude \(K_2\). A fit to the full solution gives \(K_2/K=-0.034\) with \(r\) in nm. In the underside field this term is divided by \(\sin\lambda_2\pi=-\sin\lambda\pi\), which reverses its sign:

\[
E_{\rm under}\approx E_h\left[1-\frac{\lambda_2}{\lambda}\frac{K_2}{K}r^{2-2\lambda}\right]
=E_h\left[1+0.089\,r^{0.893}\right].
\]

| \(r\) (nm) | Leading law | Full solution (MV/cm) |
|---:|---:|---:|
| 0.098 | 9.07 | 9.17 |
| 1.033 | 3.16 | 3.46 |
| 2.947 | 1.98 | 2.48 |

The correction predicts 9.17, 3.45 and 2.44 MV/cm, so it accounts for most of the difference. Relative to the full solution, the leading law is 1% low at 0.1 nm, 9% low at 1 nm and 20% low at 3 nm. Even at a tenth of the film thickness, the leading law is thus only roughly right.

## Stage 6: a rounded corner

Give the lower corner a radius \(\rho\ll t\). Near it, \(\rho\) is the one remaining length, and the solution must join the sharp-corner form \(Kr^\lambda f_1\) farther out. Therefore

\[
\psi=K\rho^\lambda g(\mathbf r/\rho),\qquad E_{\rm peak}=C\,K\rho^{\lambda-1},
\]

where \(C\) depends on the permittivity ratio. The singular exponent survives as the sensitivity of a finite peak to the radius. Full solutions at 0.02 and 0.04 nm, radii chosen to test the scaling and not to represent metal edges, give −0.445 against the predicted −0.447.

Scaling does not supply \(C\). For \(\rho=1\) nm the computed peak in the high-k is 7.8 MV/cm, 2.4 times the sharp-corner law evaluated at \(r=\rho\). Finer resolution at the film surface raises these to about 7.9 MV/cm and 2.45. The film thickness already contributes at this radius: the ratio is 2.36 at \(\rho=0.02\) nm, and between 0.5 and 1 nm the peak varies as about \(\rho^{-0.42}\). Using that law as an estimate of the rounded peak would be seriously low.

Part of the excess can be understood from the thin spacer-filled sliver that rounding opens under the metal. At a small distance \(\xi\) beyond the lift-off point its height is \(h\approx\xi^2/2\rho\). Normal displacement is continuous, so

\[
E_{\rm sliver}=\frac{\kappa_h}{\kappa_s}E_h=5E_h .
\]

The full solution gives 5.03 close to lift-off. The sliver drop \(5E_hh\) becomes comparable with \(E_h\xi\) when

\[
\xi\sim2\rho\,\frac{\kappa_s}{\kappa_h}=0.4\rho .
\]

This is the length over which the high-k loses contact with the gate. Only well inside it does the film feel the gate as if in contact: the peak lies near \(\xi=0.07\rho\), and at \(0.4\rho\) the field along the surface already exceeds the normal field. The edge is electrically sharper than its radius suggests. Evaluating the sharp law at \(0.4\rho\) gives \(3.21\times0.4^{-0.447}=4.8\) MV/cm. This estimate leaves a further factor of 1.6, which is not universal: it is 1.9 at contrast 2 and 1.4 at contrast 20. Much of the excess is geometric, since without contrast the peak in the film is already 1.6 times the sharp law at \(r=\rho\).

The largest mean field across the sliver is 38 MV/cm, but it occurs where the gap is much thinner than an atom and cannot be read as a field in a real spacer. Where the gap has opened to 0.3 nm, the mean field is 9.5 MV/cm.

## What this means for a transistor

The numbers are rough values for a top-gated oxide-semiconductor transistor whose HfO₂ film continues under an SiO₂ spacer. The lower plane stands for a strongly conducting channel and its extension. If the gate etch also removes the film beside the gate, the spacer spans \(\pi\) and the high-k spans \(\pi/2\). The boxed formula then holds with \(\kappa_s\) and \(\kappa_h\) exchanged, which gives −0.186, a weaker singularity than without contrast. In the structure treated here, real edges are rounded: for an ideal metal, a 1 nm radius replaces the divergence by the 7.8 MV/cm peak.

Several further effects change the field. Placing the channel charge 1 nm deep in a material of permittivity 10 lowers \(K\) by about 10%, at fixed gate voltage, and leaves the exponent at −0.447. The channel must also hold about \(2\times10^{13}\) electrons per cm²; for a two-dimensional band of mass 0.2 to 0.3 electron masses this raises its Fermi level by roughly 0.2 to 0.3 eV, about a tenth of the voltage, which the model leaves out. Field also enters the gate metal. If it decays over a length \(\ell\), and the metal background has permittivity 1, the voltage lost there is \(\kappa_hE_h\ell\), equivalent to an extra high-k thickness \(\kappa_h\ell\). A free-electron estimate at \(5\times10^{22}\ \mathrm{cm^{-3}}\) gives \(\ell=0.060\) nm, hence 1.2 nm of high-k and 11% of the voltage in a flat stack. This Thomas–Fermi length is only a scale. A self-consistent local-density electron-gas surface at the same density, facing vacuum, places the induced charge 0.06 to 0.07 nm outside the edge of the positive background, so the size and even the sign of the effective \(\ell\) depend on the actual metal/oxide interface. With \(\ell=0.060\) nm, the fixed-potential condition on the gate underside needs \(r\) well above 1.2 nm. Since the film already causes a 9% error at 1 nm, this example then has no clean interval in which the ideal power law is accurate. Only a far thicker film would open one.

Rough breakdown strengths are 4 MV/cm for HfO₂ and 10 MV/cm for SiO₂. The sharp law exceeds them within 0.61 nm and 0.14 nm of the corner. Both distances lie inside the assumed radius, so the sharp law cannot be used there. The rounded solution has a high-k peak about twice the rough HfO₂ limit, but it assumes an ideal metal. At that field the penetration estimate gives a loss \(\kappa_hE_h\ell\approx0.9\) V out of 2 V, so with this \(\ell\) the peak is much lower. Imposing this loss on the gate surface roughly halves the peak, to about 3.8 MV/cm, near the rough limit itself and about twice the field under the flat gate. The result depends strongly on \(\ell\): the peak is 5.2 MV/cm for 0.02 nm and 6.5 MV/cm for 0.005 nm. The comparison marks the edge as a place of high stress. It does not predict failure, also because the limits refer to films under nearly uniform field.

So far the gate has been positive. If the lower plane is a metal, reversing the gate voltage reverses the field without changing its magnitude, and electrons may then tunnel out of the gate. In a transistor with an n-type channel, a negative gate would deplete the channel, so the following estimate applies only to a metal plane. For a 2 eV barrier and a mass of 0.2 electron masses, the semiclassical exponential factor is about \(10^{-19}\) under the flat gate and about \(10^{-17}\) straight down from the sharp corner. The corner raises it a hundredfold along this path, yet it remains minute; other paths were not searched. Trap-assisted leakage, field-dependent permittivity and atomic structure are left out and could matter at these fields. The numerical output lists the main values used here.

## Computed results

```
kappa_h/kappa_s | field exponent: formula, angular FEM
     0.2  -0.1864  -0.1864
     1.0  -0.3333  -0.3333
     2.0  -0.3918  -0.3918
     5.0  -0.4467  -0.4467
    10.0  -0.4710  -0.4710
   100.0  -0.4968  -0.4968
2D grid: kappa_h/kappa_s | exponent on grid, formula
     1.0  -0.3337  -0.3333
     5.0  -0.4467  -0.4467
   100.0  -0.4967  -0.4968
kappa_s = 4, kappa_h = 20
film = 10 nm, gate drop = 2 V
lambda = 0.5533, field exponent = -0.4467
amplitude K = 0.572 V/nm^lambda
second/first term on interface at 1 nm = -0.034
uniform field far under gate = 2.00 MV/cm
spacer/high-k field ratio: law 1.291, grid 1.287
field gain per decade of r = 2.80
same gain without contrast = 2.15
underside: r (nm) | high-k field law, grid (MV/cm)
  0.098  9.07  9.17
  1.033  3.16  3.46
  2.947  1.98  2.48
K change, outer box 60 to 120 nm = 0.01 %
channel charge 1 nm deep, kappa 10 (rough):
  K change = -9.6 %
  exponent on grid = -0.4467
peak-field exponent in corner radius = -0.4447
corner radius = 1.0 nm (rough):
  peak high-k field = 7.82 MV/cm
  sharp-corner law at r = radius: 3.21 MV/cm
  sliver/high-k field ratio at lift-off = 5.03
  largest mean sliver field = 38.1 MV/cm
  mean field where gap is 0.3 nm = 9.5 MV/cm
rough breakdown: HfO2 4, SiO2 10 MV/cm
  sharp law exceeds HfO2 limit within 0.61 nm
  sharp law exceeds SiO2 limit within 0.14 nm
gate electron density = 5e+22 cm^-3 (rough)
  screening length = 0.060 nm
  equivalent high-k thickness = 1.21 nm
  share of flat-stack voltage in metal = 11 %
barrier 2.0 eV, mass 0.2 m_e (rough):
  log10 transmission, flat gate = -18.8
  log10 transmission, below corner = -16.8
```
